# Double-cantilever crack growth at fixed opening and at fixed load

**Question**

I am stuck on an exercise about testing a bond between two ceramic strips. The strips are partly separated by a crack of length $a$, and their free ends are pulled apart, which makes a double-cantilever beam. I am to show that, for slender arms, doubling the crack length divides the energy release rate by 16 if the end opening is held fixed, but multiplies it by 4 if the load is held fixed.

I can find the deflection of a cantilever, but I do not see how one crack in one specimen can have an energy release rate that both falls and rises. At fixed load the stored elastic energy even increases as the crack gets longer. Where does the released energy come from? And how slender must the arms be before I can trust the factors 16 and 4?

**Answer**

The energy release rate has one value for a given specimen in a given state. The two factors compare the same initial state with two different final states. To see this, we need the relation between load and opening, and then an energy balance that includes the work of the loads.

**The model and its compliance**

Let each arm have thickness $h$, width $b$ and Young modulus $E$. Equal and opposite forces of magnitude $P$ pull the ends apart, and $\delta$ is the total opening between them. Take $a\gg h$, small slopes and linear elasticity. Treat each arm as clamped at the crack tip, neglect its shear deflection, and leave out residual stress. The second moment of area of one arm is

$$I=\frac{bh^3}{12}.$$

Measure $s$ along an arm from the crack tip, so the force acts at $s=a$. At position $s$ the lever arm of the force is $a-s$, and the deflection $w(s)$ obeys

$$EI\,w''(s)=P(a-s).$$

The clamp requires $w(0)=0$ and $w'(0)=0$. Integrating once, with no constant because the slope vanishes at the clamp, gives

$$EI\,w'(s)=P\left(as-\frac{s^2}{2}\right).$$

Integrating again, with no constant because the deflection vanishes there, gives

$$EI\,w(s)=P\left(\frac{as^2}{2}-\frac{s^3}{6}\right).$$

At the loaded end the bracket is $a^3/2-a^3/6=a^3/3$, so

$$w(a)=\frac{Pa^3}{3EI}.$$

Both arms bend by this amount, in opposite directions. The total opening is therefore

$$\delta=2w(a)=\frac{2Pa^3}{3EI}=\frac{2Pa^3}{3E}\,\frac{12}{bh^3}=\frac{8Pa^3}{Ebh^3}.$$

Write this as $\delta=CP$, where the compliance and its derivative are

$$C(a)=\frac{8a^3}{Ebh^3},\qquad C'(a)=\frac{24a^2}{Ebh^3}.$$

**The energy balance**

When the opening changes by $d\delta$, each force moves through $d\delta/2$, so the two forces together do work $P\,d\delta$. Loading the specimen slowly from zero at fixed crack length stores

$$U=\int_0^\delta \frac{\delta_1}{C}\,d\delta_1=\frac{\delta^2}{2C}=\frac12CP^2.$$

Now let the crack advance by $da$. It creates a new crack area $b\,da$, counted once and not once for each face. The energy release rate $G$ is the energy made available per unit of this area: the work supplied by the loads minus the increase in stored energy,

$$bG\,da=P\,d\delta-dU.$$

Allow both $P$ and $a$ to change, without yet saying how the machine is controlled. The product rule gives

$$d\delta=C\,dP+PC'\,da,$$

$$dU=CP\,dP+\frac12P^2C'\,da.$$

Insert both into the balance:

$$bG\,da=\left(CP\,dP+P^2C'\,da\right)-\left(CP\,dP+\frac12P^2C'\,da\right)=\frac12P^2C'\,da.$$

The terms in $dP$ cancel. Hence

$$G=\frac{P^2}{2b}\,C'(a),$$

whether the load changes during the advance or not. This settles the apparent contradiction: $G$ depends on the present load and crack length, and the type of control decides which load is present after the crack has grown.

**Why the stored energy may rise**

At fixed load, $dP=0$. The loads then supply $P^2C'\,da=2bG\,da$, while the stored energy rises by $\tfrac12P^2C'\,da=bG\,da$. Half of the supplied work is stored in the arms, and the other half is available to the crack. The released energy comes from the loading system, for example from a descending weight.

At fixed opening, $d\delta=0$ and the loads do no work. The balance becomes $bG\,da=-dU$, so all the released energy comes out of the arms.

**The two scaling laws**

Insert $C'$ to express $G$ by the load:

$$G=\frac{P^2}{2b}\,\frac{24a^2}{Ebh^3}=\frac{12P^2a^2}{Eb^2h^3}.$$

To express it by the opening, use $P=\delta/C=Ebh^3\delta/(8a^3)$:

$$G=\frac{12a^2}{Eb^2h^3}\,\frac{E^2b^2h^6\delta^2}{64a^6}=\frac{3Eh^3\delta^2}{16a^4}.$$

Now replace $a$ by $2a$, keeping $E$, $b$ and $h$ unchanged. At the same load,

$$\frac{G(2a)}{G(a)}=\frac{(2a)^2}{a^2}=4.$$

At the same opening,

$$\frac{G(2a)}{G(a)}=\frac{a^4}{(2a)^4}=\frac1{16}.$$

These are the required results.

The bending moment at the crack tip, $M=Pa$, shows what lies behind them. Since $Eb^2h^3/12=bEI$,

$$G=\frac{M^2}{bEI}.$$

An arm bent by a moment $M$ stores $M^2/(2EI)$ per unit length, so two arms store $M^2/(EI)$, which equals $bG$. At fixed load, doubling the lever arm doubles $M$ and quadruples $G$. At fixed opening, the compliance grows eightfold and the load drops to $P/8$. The lever arm doubles, so the moment becomes $(P/8)(2a)=M/4$, and $G$ falls to one sixteenth.

**What this means for crack growth**

Suppose that the bond has a uniform toughness $\Gamma$, the energy per unit area needed to extend the crack. Slow growth requires $G=\Gamma$. At fixed load, $G$ grows with $a$, so a crack that has started has a growing surplus of energy and runs on. At fixed opening, $G$ falls with $a$. If a crack of length $a_0$ starts with $G_0>\Gamma$, the static balance is restored at the length $a_1$ where

$$G_0\left(\frac{a_0}{a_1}\right)^4=\Gamma,\qquad a_1=a_0\left(\frac{G_0}{\Gamma}\right)^{1/4}.$$

This estimate omits kinetic energy, which could carry a fast crack past $a_1$.

A real machine lies between the two cases. Represent it by a linear spring of compliance $C_m$ in series with the specimen, and hold the total displacement $\Delta=(C+C_m)P$ fixed. Then

$$G=\frac{\Delta^2C'}{2b(C+C_m)^2}.$$

Here $C'\propto a^2$, and doubling $a$ turns $C$ into $8C$. With $C$ denoting the initial compliance,

$$\frac{G(2a)}{G(a)}=4\left(\frac{C+C_m}{8C+C_m}\right)^2.$$

A rigid machine, $C_m=0$, gives $4/64=1/16$. A very soft one, $C_m\gg 8C$, gives 4. For the start of growth we need the local slope. Because $C\propto a^3$, we have $d\ln C/d\ln a=3$, and

$$\frac{d\ln G}{d\ln a}=2-\frac{2}{C+C_m}\,\frac{dC}{d\ln a}=2-\frac{6C}{C+C_m}.$$

This is negative when $6C>2(C+C_m)$, that is, when $C_m<2C$. Under that condition, a small advance at fixed $\Delta$ lowers $G$.

**A numerical example**

Take two aluminium nitride (AlN) strips joined by thin epoxy, with $h=0.635$ mm, $b=5.0$ mm, $a=15.0$ mm and $\delta=60.0$ µm. A rough typical modulus for the ceramic is $E=320$ GPa, or $3.20\times10^5$ N/mm². With $h^3=0.25605$ mm³, the initial load is

$$P=\frac{Ebh^3\delta}{8a^3}=\frac{(3.20\times10^5)(5.0)(0.25605)(0.0600)}{8(15.0)^3}\ \text{N}=0.910\ \text{N}.$$

The energy release rate is

$$G=\frac{12(0.9104)^2(15.0)^2}{(3.20\times10^5)(5.0)^2(0.25605)}\ \frac{\text{N}}{\text{mm}}=1.09\times10^{-3}\ \frac{\text{N}}{\text{mm}}.$$

Since 1 N/mm is 1000 J/m², this is 1.09 J/m². Doubling the crack to 30.0 mm gives two different states:

- At fixed opening, the load falls to 0.114 N and the root moment from 13.66 to 3.41 N mm. The result is $G=0.0683$ J/m².
- At fixed load, the opening grows to 480 µm and the root moment to 27.31 N mm. The result is $G=4.37$ J/m².

These are values for stationary cracks. For the last state to be at rest, the bond toughness must exceed the value of $G$ there.

The energy balance can also be followed over the whole doubling. The new area is $5.0\times15.0=75$ mm². At fixed opening, the stored energy falls from 27.31 to 3.41 µJ. The 23.90 µJ released, divided by the area, gives a mean $G$ of 0.319 J/m², between the initial and final values. At fixed load, the stored energy rises from 27.3 to 218.5 µJ, an increase of 191.2 µJ. The loads do work $0.9104\times(480-60)=382.4$ µJ. The difference, 191.2 µJ, is released, as much as is stored.

In the beam model, the initial specimen compliance is $60.0/0.9104=65.9$ µm/N. By the condition above, the machine must then have a compliance below about 132 µm/N if $G$ is to fall as growth begins. The flexibility of the arm roots, treated in the next section, raises both values by about 10%.

**How slender is slender enough?**

The material ahead of the crack tip is not a rigid clamp. It deforms and lets the arms rotate at their roots. A useful approximation is to give each arm an added length $\chi h$, so that $a$ is replaced by $a+\chi h$ in both $C$ and $C'$:

$$C\simeq\frac{8(a+\chi h)^3}{Ebh^3},\qquad C'\simeq\frac{24(a+\chi h)^2}{Ebh^3}.$$

At fixed load $G\propto C'$, and at fixed opening $G\propto C'/C^2$. With $\varepsilon=\chi h/a$, the gain at fixed load becomes

$$R_P=\left(\frac{2a+\chi h}{a+\chi h}\right)^2=4\,\frac{(1+\varepsilon/2)^2}{(1+\varepsilon)^2}\simeq4(1+\varepsilon-2\varepsilon)=4(1-\varepsilon).$$

The factor by which $G$ drops at fixed opening is

$$R_\delta=\left(\frac{2a+\chi h}{a+\chi h}\right)^4=R_P^2\simeq16(1-2\varepsilon).$$

The last steps keep the first order in $\varepsilon$. Both factors lie below their slender limits, and the fixed-opening factor has twice the relative error.

This was tested with a two-dimensional finite-element calculation in plane stress, which does not assume beam bending or a rigid clamp. With a symmetry plane ahead of the crack, it gave:

| Initial $a/h$ | Gain at fixed load | Drop at fixed opening |
|---:|---:|---:|
| 10 | 3.758 | 14.126 |
| 20 | 3.874 | 15.011 |
| 40 | 3.936 | 15.491 |

The mesh has only four elements through the thickness of an arm, so the table is not converged to all digits shown. On a mesh refined at the crack tip, the gains fall by up to 0.006 and the drops by up to 0.05, to about 14.08, 14.98 and 15.48. The shortfalls from 4 are 0.242, 0.126 and 0.064, roughly halving each time $a/h$ doubles. That is the expected first-order behaviour. To remove the first-order error, take twice the last value minus the one before it. This gives 3.998 and 15.972, close to 4 and 16.

For the example, $a/h=23.6$, and the calculation gives $\chi\approx0.66$ for a bond that does not stretch, or 0.67 on a refined mesh. The epoxy adds flexibility. Its rough properties are a Young modulus of 3.0 GPa and a Poisson ratio of 0.35, and its thickness is taken as 5.0 µm. The stiff strips keep so thin a layer from contracting sideways, so its modulus for stretching across the bond is not 3.0 GPa but

$$\frac{3.0\,(1-0.35)}{(1+0.35)(1-2\times0.35)}\ \text{GPa}=4.8\ \text{GPa}.$$

Represented by springs of this stiffness that resist opening, the epoxy raises $\chi$ to about 0.78. Then $\varepsilon=0.78/23.62=0.0330$, and

$$R_P=\left(\frac{2.0330}{1.0330}\right)^2=3.87,\qquad R_\delta=\left(\frac{2.0330}{1.0330}\right)^4=15.0.$$

The finite-element ratios are 3.873 and 15.003. So the fixed-load factor is about 3% below 4, and the fixed-opening factor about 6% below 16.

The values of $G$ themselves also shift. At the initial load of 0.910 N, the finite-element model with epoxy gives 1.17 J/m², 7% above the beam value. At the initial opening of 60.0 µm, it gives 0.96 J/m², 12% below. These two values belong to different states: the more flexible specimen needs less load to reach the same opening. If you measure $G$ from the opening alone, the fourth power makes the effective crack length matter more.

**Other limits of the example**

The narrow-beam modulus $E$ suits an arm that is free to deform across its width. If that deformation is prevented, $E$ is replaced by $E/(1-\nu^2)$. With a rough AlN Poisson ratio $\nu=0.24$, this is 6.1% larger. At fixed opening $G$ rises by 6.1%, while at fixed load it is divided by 1.061. If the same modulus applies at both crack lengths, it cancels from the ratios. The example strips, about eight thicknesses wide, are a mixed case: far from the tip they curve freely across the width, but the bond prevents this at the root and stiffens the arm there. The plane-stress model above omits this. In three dimensions, $\chi$ falls from 0.78 to about 0.63, the factors become about 3.90 and 15.1, and the two initial values of $G$ become about 1.15 and 0.98 J/m².

Large deflection matters little here. In the most widely opened state, a nonlinear beam calculation changes the end deflection by about $-0.007$% of its linear value. The peak bending stress there is

$$\sigma=\frac{M(h/2)}{I}=\frac{27.31\times0.3175}{0.1067}\ \text{MPa}=81.3\ \text{MPa},$$

well below a rough AlN bending strength of 300 MPa. Real strength depends on surface flaws, so this comparison does not guarantee survival. The margin also belongs to the small values of $G$ in the example. From $G=M^2/(bEI)$ and $I=bh^3/12$ we get $\sigma^2=3GE/h$, so the arms reach 300 MPa at $G\approx60$ J/m². With a bond tougher than this, the strips would break before the crack grows. In the spring model, the stress in the epoxy at the crack tip is about 47 MPa initially and 93 MPa in the most opened state, where a linear epoxy is doubtful.

Epoxy also contracts more than AlN on cooling after cure. For a rough expansion difference of 50 ppm/K and cooling by 100 K, the stress in the thin layer is about

$$\frac{3000\ \text{MPa}}{1-0.35}\,(50\times10^{-6})(100)=23\ \text{MPa}.$$

If the crack runs through the middle of the bond, each arm keeps a layer 2.5 µm thick, acting at a distance of about $h/2$ from the arm's centre. Its moment is 2.7% of the smallest root moment in the example, the one at doubled length and fixed opening. Call it $M_r$. It curves the free arms towards each other, so the moment that enters $G$ is $Pa-M_r$. At fixed opening, this curvature must be undone by an extra load $3M_r/(2a)$, so the net moment rises by only $M_r/2$ and $G$ by about 2.7%. This is a size estimate, not a correction to apply.

**Relation to a real power module**

AlN plates of about this thickness serve as insulating substrates in power electronics, so the strip thickness and stiffness are realistic. The 5 µm epoxy layer is thin for an adhesive joint, and a thicker one would be more flexible and increase $\chi$. For this specimen, the broken assumption of a rigid root moves the factors from 4 and 16 to about 3.87 and 15.0 in plane stress, or about 3.90 and 15.1 when the width of the strips is included. A module with copper bonded to ceramic breaks another assumption: its layers are unlike, and they carry thermal stress that can itself drive delamination. The calculation here does not size that effect, so the two factors should not be transferred to such a joint. They apply to equal, slender, linearly elastic arms opened symmetrically, with the load or the opening held fixed as stated. The numerical output below lists the values for the example.

## Calculated quantities

```
AlN Young modulus, rough: 320 GPa
AlN Poisson ratio, rough: 0.24 (no unit)
arm thickness h: 0.635 mm
width b: 5.0 mm
initial crack length a: 15.0 mm
doubled crack length: 30.0 mm
initial slenderness a/h: 23.62 (no unit)
second moment I: 0.10669 mm^4
initial opening: 60.0 um
initial load: 0.9104 N
load after doubling, fixed opening: 0.1138 N
opening after doubling, fixed load: 480.0 um
initial root moment: 13.656 N mm
root moment, doubled, fixed opening: 3.414 N mm
root moment, doubled, fixed load: 27.312 N mm
initial stored energy: 27.312 uJ
stored energy, doubled, fixed opening: 3.414 uJ
stored energy, doubled, fixed load: 218.494 uJ
initial beam G: 1.0925 J/m^2
beam G, doubled, fixed opening: 0.06828 J/m^2
beam G, doubled, fixed load: 4.3699 J/m^2
numerical beam G ratio, fixed opening: 0.062500 (no unit)
numerical beam G ratio, fixed load: 4.000000 (no unit)
work supplied per new area, fixed load: 2.1849 J/m^2
energy stored per new area, fixed load: 1.0925 J/m^2
2D, a/h=10: load gain 3.758, opening drop 14.126 (no unit)
2D, a/h=20: load gain 3.874, opening drop 15.011 (no unit)
2D, a/h=40: load gain 3.936, opening drop 15.491 (no unit)
2D extrapolated load gain: 3.998 (no unit)
2D extrapolated opening drop: 15.972 (no unit)
epoxy Young modulus, rough: 3.0 GPa
epoxy Poisson ratio, rough: 0.35 (no unit)
epoxy thickness: 5.0 um
added length/h, rigid bond: 0.655 (no unit)
added length/h, epoxy bond: 0.779 (no unit)
example 2D load gain, rigid bond: 3.893 (no unit)
example 2D opening drop, rigid bond: 15.155 (no unit)
example 2D load gain, epoxy: 3.873 (no unit)
example 2D opening drop, epoxy: 15.003 (no unit)
2D epoxy G, initial load: 1.1658 J/m^2
2D epoxy G, doubled, same load: 4.5152 J/m^2
2D epoxy G, initial opening: 0.9595 J/m^2
2D epoxy G, doubled, same opening: 0.06396 J/m^2
plane-strain modulus increase: 6.11 percent
large-deflection change: -0.00658 percent
epoxy-AlN expansion difference, rough: 50 ppm/K
cooling after cure, rough: 100 K
cooling moment/smallest root moment: 2.68 percent
initial peak bending stress: 40.6 MPa
largest peak bending stress: 81.3 MPa
AlN bending strength, rough: 300 MPa
```
